# Why the Zintl count does not guarantee a gap in NaTl

Suppose NaTl is classified as a semiconductor because its electron count is right. Its conductivity is then expected to be thermally activated, its carriers to freeze out on cooling, and its Fermi level to be movable through a forbidden range by doping. All three expectations fail if the bands overlap. The count that suggested them is correct; the inference from count to gap is not.

## The count, and what it seems to promise

In the Zintl picture sodium gives its valence electron to thallium, NaTl → Na$^+$Tl$^-$. Thallium contributes three valence electrons, so each Tl$^-$ has four, as silicon does. The thallium atoms form a diamond network, and the sodium atoms occupy a second, interpenetrating one.

The primitive cell holds two thallium atoms and two sodium atoms. It contains $2\times4=8$ valence electrons and four Tl–Tl bonds, because each of the two atoms has four bonds and each bond is shared by two atoms. There are two electrons per bond. In band language, each band holds two electrons per cell, so eight electrons can fill four bands.

Write $E_n(\mathbf k)$ for the bands, numbered upward in energy at each wavevector $\mathbf k$. The tempting conclusion is that bands 1 to 4 are full, band 5 is empty, and a gap separates them. The count does not supply the last clause.

## The counter-example computed

The reference level is the local density approximation (LDA) with plane waves and pseudopotentials; the thallium 5d shell is kept in the core. The lattice constant is a rough $a=0.75$ nm, which gives a Tl–Tl distance of $\sqrt3\,a/4=0.325$ nm. Silicon, with a rough $a=0.54$ nm, is treated in the same way as a control: it has the same network and the same count.

Define

$$E_g=\min_{\mathbf k}E_5(\mathbf k)-\max_{\mathbf k}E_4(\mathbf k).$$

A positive value is a gap and a negative one an overlap. On a mesh of $8\times8\times8$ wavevectors the results are

- silicon: $E_g=+0.48$ eV (about 0.45 eV with a higher cutoff and finer wavevector sampling);
- NaTl, without spin–orbit coupling: $E_g=-1.14$ eV;
- NaTl, with spin–orbit coupling: $E_g=-1.45$ eV.

On this mesh, without spin–orbit coupling, the top of band 4 in NaTl lies at the zone centre, and the bottom of band 5 lies at $(0.75,0,0)$ in units of $2\pi/a$. At fixed density, a finer mesh moves this minimum to about $(0.83,0,0)$ and increases the overlap by about 0.02 eV. The self-consistent density was built from a $4\times4\times4$ mesh; rebuilding it from $8\times8\times8$ reduces the separation of the two levels above by about 0.03 eV, so the second decimal is not converged. A second minimum of band 5, at $(0.5,0.5,0.5)$, competes with this one and is slightly the lower at a cutoff of 109 eV. Adding further wavevectors to the mesh could reveal only a higher maximum or a lower minimum, so it cannot reduce the overlap of these computed bands.

Electrons therefore leave the top of band 4 and occupy the bottom of band 5. The count survives in a weaker form: the number of empty states in the lower four bands equals the number of electrons in the higher bands.

The density of states shows what remains of the expected gap. On the same mesh, with spin–orbit coupling, and per eV and primitive cell for both spins, it is

- 0.65 at the Fermi level $E_F$;
- 0.61 at the bottom of the dip, 0.15 eV below $E_F$;
- at most 2.2 within 3 eV below $E_F$, and at most 3.3 within 3 eV above;
- 1.84 for free electrons of the same density, at their own Fermi level.

These values are sensitive to the mesh. With $24\times24\times24$ wavevectors and tetrahedron integration, the density of states at $E_F$ rises to about 1.1, and the bottom of the dip to about 0.85, at 0.25 eV below $E_F$. The highest values on the two sides become 2.0 and 2.5. Changes of cutoff and of the mesh for the density still move these numbers, by about 0.1 near $E_F$ and by up to 0.3 at the peaks. The value at $E_F$ is thus about 0.6 of the free-electron value. This is a pseudogap: a pronounced minimum near the Fermi level in which the density of states stays finite.

## Where the gap was lost

The levels at $\mathbf k=0$ show how the two crystals differ. They are identified by their degeneracy and by their parity about a bond centre, and named after the orbital combination that has this symmetry. In eV from the threefold p-bonding level, and with changes of up to about 0.1 eV under finer numerical settings, they are

| Level | Degeneracy | Si | NaTl |
|---|---:|---:|---:|
| s-bonding | 1 | −12.10 | −9.60 |
| s-antibonding | 1 | +3.41 | −3.47 |
| p-bonding | 3 | 0 | 0 |
| p-antibonding | 3 | +2.52 | +0.87 |

In silicon, four electron pairs fill s-bonding and all three p-bonding levels. The next level is 2.52 eV higher. In NaTl the s-antibonding level has dropped below p-bonding. Counted upward, bands 1 and 2 are now the two s levels, and bands 3, 4 and 5 are the three degenerate p-bonding levels. Bands 4 and 5 therefore touch there, and the computed separation is indeed zero. This is a statement about the order of the bands, not about their filling at this wavevector. The p-bonding levels are the top of band 4, which the overlap places above the Fermi level, by about 0.8 eV without spin–orbit coupling. They are empty, and the missing electrons are at other wavevectors.

The reordering can be divided into two contributions. Let $D$ be the distance between the mean s level and the mean p level, and let $b_s$ and $b_p$ be half the bonding–antibonding splittings. Then

$$E_{\text{s-anti}}=\bar E_s+b_s,\qquad E_{\text{p-bond}}=\bar E_p-b_p,$$

and subtraction gives

$$E_{\text{s-anti}}-E_{\text{p-bond}}=b_s+b_p-D .$$

For silicon, $b_s=(3.41+12.10)/2=7.76$, $b_p=2.52/2=1.26$ and $D=1.26-(-12.10+3.41)/2=5.61$ eV. For NaTl, $b_s=(-3.47+9.60)/2=3.07$, $b_p=0.87/2=0.43$ and $D=0.43-(-9.60-3.47)/2=6.97$ eV.

The bonding sum thus falls from 9.0 to 3.5 eV, while the s–p separation rises from 5.6 to 7.0 eV. Of the total shift of 6.9 eV, about 5.5 eV comes from weaker splitting and 1.4 eV from the larger separation. This is a division of crystal levels, not a measurement of atomic parameters, since the levels also contain other orbitals.

Is sodium responsible? A Tl$^-$ network at the same lattice constant and cutoff, with the sodium ions replaced by a uniform positive background, still has an overlap of about 1.0 eV without spin–orbit coupling. Its self-consistent density used a somewhat coarser wavevector mesh. The thallium network therefore lacks a gap even without sodium. The similar overlaps do not mean that the sodium potential is weak everywhere: near $(0.75,0,0)$, band 5 lies 1.14 eV below the zone-centre top of band 4 with sodium, but only about 0.5 eV below it without.

## The correct general statement

**Filling criterion.** Take a periodic crystal of independent electrons with continuous, spin-degenerate bands and eight electrons per cell. It has a gap at this filling if and only if

$$\max_{\mathbf k}E_4(\mathbf k)<\min_{\mathbf k}E_5(\mathbf k).$$

*Proof.* If the inequality holds, any Fermi level between the two sides leaves four bands full and the rest empty, so there is a gap.

Conversely, suppose there is a gap: an energy interval contains no states, and the eight electrons fill all the states below it. The Brillouin zone is connected and each $E_n$ is continuous, so a band cannot have states on both sides of the interval without passing through it. Each band is therefore wholly below or wholly above. If $m$ bands are below, they hold $2m=8$ electrons, so $m=4$. The numbering is upward in energy, so these are bands 1 to 4, and the inequality follows. ∎

The count fixes $m=4$. It says nothing about the inequality. With spin–orbit coupling the proof still applies to NaTl, because inversion and time reversal together keep every level doubly degenerate.

## A model in which the gap law can be proved

A nearest-neighbour model shows the same count giving either outcome. Each network atom has one s orbital at energy $-D$ and three p orbitals at energy 0, with $D>0$. Let $\hat{\mathbf d}_j$ be the unit vectors to its four neighbours. The hybrids

$$h_j=\tfrac12\left(s+\sqrt3\,\hat{\mathbf d}_j\cdot\mathbf p\right)$$

are orthonormal. Their overlap is $\frac14(1+3\,\hat{\mathbf d}_i\cdot\hat{\mathbf d}_j)$, which is 1 for $i=j$ and 0 for $i\ne j$, since $\hat{\mathbf d}_i\cdot\hat{\mathbf d}_j=-1/3$.

The two hybrids that face each other along a bond are coupled by $-b$, with $b>0$; all other couplings between atoms are dropped. Let $S$ project onto the s orbitals, and let $P$ exchange the two hybrids of every bond. Then

$$H=-DS-bP,\qquad P^2=1.$$

**Gap law.** In this model, with eight electrons per cell,

$$E_g=\max(0,\;2b-D).$$

*Proof, part 1: the bands.* At wavevector $\mathbf k$ let $s_A$ and $s_B$ be the Bloch sums of the s orbitals on the two sublattices. Because $s=\frac12\sum_jh_j$,

$$\langle s_A|P|s_B\rangle=\tfrac14\sum_{j=1}^4e^{i\mathbf k\cdot\mathbf d_j},$$

where $\mathbf d_j$ are the bond vectors from $A$ to $B$. Choose the phase of $s_B$ so that this number equals its modulus $g$, with $0\le g\le1$. The diagonal elements $\langle s_A|P|s_A\rangle$ and $\langle s_B|P|s_B\rangle$ vanish, because $P$ moves each hybrid to the other sublattice. The combinations $\sigma_\pm=(s_A\pm s_B)/\sqrt2$ therefore satisfy

$$\langle\sigma_\pm|P|\sigma_\pm\rangle=\pm g,\qquad\langle\sigma_+|P|\sigma_-\rangle=0 .$$

Take either combination, call it $\sigma$, and write $\gamma=\pm g$ for its value. Then $S\sigma=\sigma$ and $SP\sigma=\gamma\sigma$, so $H$ maps the space spanned by $\sigma$ and $P\sigma$ into itself. For $\psi=x\sigma+yP\sigma$,

$$H\psi=-D(x+\gamma y)\sigma-b\,(xP\sigma+y\sigma).$$

When $g<1$ the two vectors are independent, and comparing coefficients in $H\psi=E\psi$ gives

$$(E+D)x+(D\gamma+b)y=0,\qquad bx+Ey=0.$$

A nonzero solution requires a vanishing determinant:

$$E(E+D)-b(b+D\gamma)=0,$$

$$E=\frac{-D\pm R(\gamma)}2,\qquad R(\gamma)=\sqrt{D^2+4b^2+4Db\gamma}.$$

The two values of $\gamma$ give four bands. The other four states are orthogonal to every $\sigma$ and $P\sigma$, so $S$ gives zero on them and $H=-bP$. To find how many have each sign, note that $P$ has four eigenvalues $+1$ and four $-1$ in the full space, one pair per bond. Each two-dimensional space above uses one of each, since $P$ exchanges $\sigma$ and $P\sigma$. Two of each remain, giving two flat bands at $-b$ and two at $+b$. The case $g=1$ follows by continuity.

*Part 2: the gap.* At $\mathbf k=0$ all phases are 1, so $g=1$ and $\gamma=\pm1$ are both reached. The limits of the square root are $R(1)=D+2b$ and $R(-1)=|D-2b|$. The two lower branches therefore run up to $(-D-|D-2b|)/2$, and the two upper branches start at $(-D+|D-2b|)/2$.

If $2b>D$, these limits are $-b$ and $b-D$. The lower branches and the flat bands at $-b$ make four bands with maximum $-b$. The next band starts at $b-D$, so $E_g=(b-D)-(-b)=2b-D$.

If $2b\le D$, the limits are $b-D$ and $-b$. The lower branches are filled first, then the flat bands at $-b$. The next band also starts at $-b$, so $E_g=0$. ∎

With $b=3$ eV, the values $D=4$, $5.5$ and $7$ eV give gaps of 2, 0.5 and 0 eV. Direct diagonalization of the s,p matrix was tested against the formula and gives the same values. The count is eight electrons throughout.

For $D>2b$ the model also has a gap of $-b-(b-D)=D-2b$ between bands 2 and 3, which belongs to four electrons per cell. NaTl shows a related feature: 3 eV below the Fermi level the computed density of states is below 0.1 per eV and cell. On a fine mesh this is a deep minimum, not a gap, because bands 2 and 3 overlap by about 0.1 eV. This overlap changes by about 0.1 eV between the $8\times8\times8$ and $24\times24\times24$ meshes, so the calculation does not settle whether the real crystal has a narrow gap here. It separates mainly s-derived from p-derived bands. Projected onto Gaussian s and p functions of width 0.09 nm on the thallium atoms, and averaged over the zone without spin–orbit coupling, bands 1 and 2 have weights of about 0.8 (s) and 0.2 (p), while bands 3 and 4 are almost entirely p-like. The exact weights depend on the functions chosen.

The model has limits. It uses one $b$ where the crystals have unequal $b_s$ and $b_p$, and it never gives a negative $E_g$. It explains the loss of the gap by reordering; the indirect overlap of NaTl comes from what it omits.

## Contact, overlap and spin–orbit coupling

The contact at $\mathbf k=0$ does not depend on the model. Cubic symmetry keeps the p-bonding level threefold degenerate. If exactly two nondegenerate levels lie below it, the triplet consists of bands 3, 4 and 5. Then $E_4(0)=E_5(0)$, and the filling criterion excludes a gap.

Contact alone need not give a finite density of states. If two bands touch quadratically at one point and overlap nowhere else, the number of states within energy $\varepsilon$ of the contact grows as $k^3\propto\varepsilon^{3/2}$. The density of states then grows as $\varepsilon^{1/2}$ and vanishes at the contact. In NaTl the overlap between different wavevectors is what places states at the Fermi level. Lowering the symmetry could split the triplet, but it would open a gap only if it also removed this overlap.

Spin–orbit coupling $\lambda\,\mathbf L\cdot\mathbf S$ splits a p-like triplet into a quartet at $+\lambda/2$ and a doublet at $-\lambda$. The splitting is $\Delta=3\lambda/2$, so the quartet rises by $\Delta/3$. Counting spin, $2+2+2=6$ states now lie below the quartet, so the quartet consists of bands 4 and 5, each doubly degenerate. The contact remains, provided the doublet is the lower of the two and no further level drops below the quartet. The second condition matters in NaTl: the p-antibonding triplet lies only 0.87 eV higher, and its own doublet moves down as the coupling grows.

In the calculation the coupling strength was set so that, to first order, the p-bonding level at $\mathbf k=0$ splits by $\Delta=1.0$ eV, a rough value for the thallium p shell. This choice raises the top of band 4 by about 0.33 eV. The overlap grows by about 0.3 eV, from 1.14 to 1.45 eV, which leaves little net shift for the bottom of band 5. The value 1.0 eV is close to the splitting of the free atom, and the crystal level can split more. With the coupling constant of the relativistic thallium pseudopotential the first-order splitting is about 1.4 eV. The p-antibonding doublet then lies below the quartet (the crossing occurs near $\Delta\approx1.1$ eV), the quartet becomes bands 5 and 6, and the contact of bands 4 and 5 is lifted. The indirect overlap remains, at about 1.3 eV, and the density of states at $E_F$ is about 0.8 instead of 1.1 per eV and cell. With spin–orbit coupling the metallic character therefore rests on the overlap, not on the contact.

## How far the result can be trusted

Raising the plane-wave cutoff from 163 to 245 eV at fixed density changes the overlap by 0.001 eV, so the basis is not the weak point. The LDA is more serious. Against a rough measured gap of 1.1 eV, the silicon gap is too small by about 0.6 eV. If the same correction moved band 5 of NaTl rigidly upward away from the contact, an overlap of about $1.45-0.62\approx0.8$ eV would remain. This is a scale, not a bound, because the error need not transfer between the materials. Removing the contact by raising the s-antibonding level above the p-bonding levels would take a relative shift of about 3.5 eV without spin–orbit coupling, and about 3.8 eV with it; with spin–orbit coupling the contact can also be lifted by the much smaller change described above, which leaves the overlap in place.

The lattice constant is close to that of the real crystal, but the response of the 5d shell, self-energy corrections and structural relaxation are left out. The overlap of 1.45 eV is therefore a model value, uncertain by some tenths of an eV at least. Strong correlation or a symmetry-breaking distortion would also lie outside the filling criterion as applied here.

Temperature does not create the metallic states. At 300 K, $k_BT=0.026$ eV, far below the overlap. An energy window of this width at the Fermi level contains about $1.1\times0.026\approx0.03$ states per cell, using the density of states from the finer mesh. With a cell volume of $a^3/4=0.105$ nm$^3$, that is about $3\times10^{20}$ cm$^{-3}$. This is a density of thermally accessible states, not the total carrier density. It shrinks on cooling only because the window narrows in proportion to $T$; the density of states at the Fermi level and the carriers in the overlapping bands remain.

For screening compounds, the Zintl count is thus a way to find candidates for semiconductors. For each candidate, the highest band that the count would fill must then be shown to have its maximum over the whole zone below the minimum of the next band. A separation at each wavevector taken singly is not enough. With eight electrons per primitive cell, the two bands are 4 and 5. A small overlap found in the LDA does not rule a candidate out, because the LDA can make gaps too small, as it does for silicon. The main computed values are collected in the numerical output; those for other numerical settings, for the stronger spin–orbit coupling and for the orbital weights are given only in the text.

## Computed values

```
Bond model: s-p separation D, coupling b, gap (eV)
  D = 4.0  b = 3.0  gap = 2.000
  D = 5.5  b = 3.0  gap = 0.500
  D = 7.0  b = 3.0  gap = -0.000
  D = 7.0  b = 2.0  gap = -0.000
NaTl lattice constant, rough input: 0.75 nm
NaTl Tl-Tl distance: 0.325 nm
Si lattice constant, rough input: 0.54 nm
Plane-wave cutoff NaTl: 163 eV
Plane-wave cutoff Si: 218 eV
Zone-centre levels from p-bonding level (eV):
  order: s-bonding, s-antibonding, p-bonding, p-antibonding
  Si    -12.099    3.411    0.000    2.523
  Si    band 5 - band 4 at centre: 2.5227 eV
  NaTl   -9.603   -3.469    0.000    0.868
  NaTl  band 5 - band 4 at centre: 0.0000 eV
Si gap on k mesh (LDA): 0.482 eV
NaTl band overlap, no spin-orbit: 1.135 eV
  top of band 4 at k = 0.000 0.000 0.000 (2pi/a)
  bottom of band 5 at k = 0.750 0.000 0.000 (2pi/a)
Spin-orbit splitting, rough input: 1.0 eV
NaTl band overlap, with spin-orbit: 1.454 eV
  contact at zone centre, with spin-orbit: 0.0000 eV
Density of states, per eV and Na2Tl2 cell, both spins:
  at Fermi level, no spin-orbit: 0.963
  at Fermi level, with spin-orbit: 0.646
  free electrons, same density: 1.837
  dip value 0.609 at E - E_F = -0.15 eV
  highest within 3 eV below E_F: 2.162
  highest within 3 eV above E_F: 3.344
  with spin-orbit at E - E_F = -3 eV: 0.033
  with spin-orbit at E - E_F = -2 eV: 1.431
  with spin-orbit at E - E_F = -1 eV: 1.646
  with spin-orbit at E - E_F = +1 eV: 0.817
  with spin-orbit at E - E_F = +2 eV: 2.840
  with spin-orbit at E - E_F = +3 eV: 2.381
Tl- network without Na: band overlap 0.997 eV
  its density of states at E_F: 0.603 per eV and cell
Higher cutoff for check: 245 eV
  change of NaTl overlap: -0.001 eV
  change of s-antibonding - p-bonding: -0.008 eV
Si measured gap, rough input: 1.1 eV
  LDA shortfall for Si: 0.62 eV
Thermal energy at 300 K: 0.0259 eV
```
